# Why an inversion-symmetric defect has a purely quadratic Stark shift

**Q.** I apply a field to a crystal containing a colour centre and follow its zero-phonon line. Other defects shift in proportion to the field. This one barely moves, and it moves the same way when I reverse the voltage. What is special about it?

**A.** Probably its site. Suppose the defect, with its ions at rest, is unchanged by inversion through a point, in both the lower level $g$ and the upper level $e$. Put the origin there. Let $\Pi$ be the inversion of all electron positions and ion displacements, so that $\Pi^2=1$. Without a field, the Hamiltonian $H_0$ of electrons and ions commutes with $\Pi$. The dipole operator $\mathbf d=\sum_i q_i\mathbf r_i$ changes sign:

$$\Pi\,\mathbf d\,\Pi=-\mathbf d .$$

The zero-phonon line joins the lowest vibrational states of the two electronic levels. Take one of them, $|a\rangle$, and suppose it is nondegenerate. Since $H_0\Pi|a\rangle=\Pi H_0|a\rangle=E_a\Pi|a\rangle$, the state $\Pi|a\rangle$ has the same energy, so it must be a multiple of $|a\rangle$. As $\Pi^2=1$, the multiple is $+1$ or $-1$. Therefore

$$\langle a|\mathbf d|a\rangle=\langle a|\Pi\,\mathbf d\,\Pi|a\rangle=-\langle a|\mathbf d|a\rangle=0 ,$$

where the first equality holds because the two signs multiply to one. In a uniform field $\mathbf F$ at the defect, $H=H_0-\mathbf F\cdot\mathbf d$, and the first-order energy $-\mathbf F\cdot\langle a|\mathbf d|a\rangle$ vanishes for each level. The line has no linear shift.

**Q.** My centre has an unpaired spin, so its levels are doubly degenerate. It is also charged. Does either spoil the argument?

**A.** Neither does. The two spin partners are related by time reversal, which commutes with $\Pi$, so they have the same parity. A matrix element of $\mathbf d$ between states of equal parity vanishes by the same sign argument. As for the charge, moving the origin by $\mathbf R$ changes the dipole of a defect with net charge $q$ by a multiple of $q\mathbf R$. This adds the same energy to both levels and cancels in the line.

**Q.** Then why does the line move at all?

**A.** The field polarises each level. For one field direction, second-order perturbation theory gives

$$E_a(F)=E_a(0)-\sum_{k\ne a}\frac{|\langle k|d|a\rangle|^2F^2}{E_k-E_a}=E_a(0)-\tfrac12\alpha_aF^2,$$

$$\alpha_a=2\sum_{k\neq a}\frac{|\langle k|d|a\rangle|^2}{E_k-E_a}.$$

This $\alpha_a$ is the static polarisability: the induced dipole is $-dE_a/dF=\alpha_aF$. There is no cubic term, because $\Pi H(F)\Pi=H(-F)$. The spectra at $F$ and $-F$ are therefore the same, and an isolated level followed continuously from zero field has $E_a(F)=E_a(-F)$. Subtracting the two levels gives

$$h\nu(F)=h\nu(0)-\tfrac12\,\Delta\alpha\,F^2+O(F^4),\qquad \Delta\alpha=\alpha_e-\alpha_g .$$

The curvature yields the difference. Adding the same amount to both polarisabilities leaves the line where it was, so this measurement cannot give either one separately.

**Q.** Excited states are usually softer. Should I expect a red shift?

**A.** Not without looking at the levels. If the transition is dipole-allowed along the field, with matrix element $d_{ge}$ and energy $E_{ge}=E_e-E_g$, the two levels repel each other. This coupling adds $+2|d_{ge}|^2/E_{ge}$ to $\alpha_g$. It adds $-2|d_{ge}|^2/E_{ge}$ to $\alpha_e$, whose energy denominator has the opposite sign. Hence

$$\Delta\alpha=-\frac{4|d_{ge}|^2}{E_{ge}}+\Delta\alpha_{\rm other}.$$

The first term is a blue shift. Coupling of $e$ to levels above it pulls towards the red, coupling of $g$ to levels other than $e$ pushes towards the blue, and the balance decides.

**Q.** Can you show me a case with numbers?

**A.** Take the F$_2^+$ centre in CaF$_2$: one electron shared by two neighbouring fluorine vacancies. Measure positions in quarters of the lattice constant. Fluorine ions sit at triples of odd integers, and calcium ions at triples of even integers whose sum is divisible by four. The vacancies are at $(1,1,1)$ and $(3,1,1)$, with midpoint $(2,1,1)$. Inversion through it sends $\mathbf r$ to $(4,2,2)-\mathbf r$. Odd triples stay odd, and a calcium sum $S$ becomes $8-S$, still divisible by four. The midpoint is thus an inversion centre, and inversion exchanges the vacancies. The site also has twofold axes along $[100]$, $[011]$ and $[01\bar1]$. All these operations commute, so symmetry forces no orbital degeneracy.

I computed this centre in a one-electron model with the ions frozen at ideal lattice positions and a rough lattice constant of 0.546 nm. Fluorine ions are point charges. Calcium ions are charges $+2e$ whose potential is softened as $\mathrm{erf}(r/r_c)/r$. With $r_c=0.17$ nm, a free softened ion binds an electron by 11.9 eV, close to the rough 12 eV for calcium. The Hamiltonian of the electron among 1180 ions was diagonalised in Gaussian functions centred on the vacancies. The model leaves out the electrons of the ions and their polarisation.

The ground state is even. The first excited state is odd and lies 3.27 eV higher (379 nm), with $d_{ge}=0.1068\,e\,$nm along $[100]$. The next level is 1.7 eV further up (1.4 eV on the real-space grid described below), so both optical levels are well isolated. For a field along $[100]$, the mutual term is

$$-\frac{4(0.1068\,e\,\mathrm{nm})^2}{3.269\ \mathrm{eV}}=-0.01396\ \frac{e\,\mathrm{nm}^2}{\mathrm V}=-2.237\times10^{-39}\ \mathrm{C\,m^2/V}.$$

The sum over all other computed levels contributes $+2.613$ in the same unit, so

$$\Delta\alpha=(2.613-2.237)\times10^{-39}=0.376\times10^{-39}\ \mathrm{C\,m^2/V}.$$

The separate polarisabilities are 1.12 for the lower level and 1.50 for the upper; on the real-space grid described below they become 1.16 and 1.64. At a local field of 1 MV/cm, which is $10^8$ V/m,

$$\Delta\nu=-\frac{0.376\times10^{-39}\times(10^8)^2}{2\times6.626\times10^{-34}}\ \mathrm{Hz}\approx-2.8\ \mathrm{GHz},$$

or $-0.012$ meV. Diagonalising with the field included gives the same shift, with a higher-order part of about $10^{-4}$ GHz.

**Q.** The two terms nearly cancel. How far do you trust the remainder?

**A.** To a few tens of per cent within this kind of model. Reducing $r_c$ to 0.16 nm, with the basis unchanged, raises $\Delta\alpha$ from 0.38 to 0.45. Enlarging the basis, with $r_c$ kept at 0.17 nm, raises it to 0.41. The line energy changes by about 0.01 eV in either case. Solving the same model on a real-space grid, which needs no Gaussian functions, gives 0.47 and puts the line at 3.23 eV. The electronic shift at 1 MV/cm is then $-3.6$ GHz instead of $-2.8$ GHz. The electronic shifts quoted below still use 0.376, so they are too small by about a fifth. A small difference of large terms is much more sensitive than the levels themselves.

**Q.** What if my field is not along the vacancy pair?

**A.** The twofold axes make the polarisability tensor diagonal in the three directions I named, so

$$h\,\Delta\nu=-\tfrac12\sum_i\Delta\alpha_iF_i^2 .$$

The computed differences along $[011]$ and $[01\bar1]$ are 0.14 and 0.03, again in $10^{-39}$ C m²/V. On the real-space grid they become 0.19 and 0.02. The last is smaller than the change that $r_c$ caused along $[100]$, so I would not rely on its sign.

**Q.** The ions also move in a static field. You froze them.

**A.** The symmetry argument already includes them, since $\Pi$ acts on the ions too. The value of $\Delta\alpha$ changes, however. Let $Q$ be an odd lattice displacement, with stiffness $K_a$ and effective charge $Z_a$ in level $a$. In the harmonic approximation

$$E_a(Q,F)=E_a(0,0)+\tfrac12K_aQ^2-Z_aQF-\tfrac12\alpha_a^{\rm el}F^2 .$$

Setting $\partial E_a/\partial Q=0$ gives $Q=Z_aF/K_a$. Inserting this, the first two $Q$ terms become $\tfrac12Z_a^2F^2/K_a-Z_a^2F^2/K_a=-\tfrac12Z_a^2F^2/K_a$, so

$$\alpha_a=\alpha_a^{\rm el}+\frac{Z_a^2}{K_a}.$$

The zero-point energy of the mode depends on $K_a$ but not on $F$, so it drops out of the shift. The lattice contributes to the line when $Z_a^2/K_a$ differs between the levels.

For the F$_2^+$ centre I estimated one such motion: the two calcium ions nearest the midpoint moving together along $[100]$. Each has mass $M$, and a rough phonon energy $\hbar\omega=0.04$ eV gives the pair a stiffness $2M\omega^2=492$ N/m. Their total charge is $4e$, but the electron follows them and reduces the effective charge. On the real-space grid the model gives $Z_g=2.21e$ and $Z_e=3.16e$, and the upper level is stiffer by a factor of 1.089. Taking 492 N/m for the lower level, the lattice part of the shift at 1 MV/cm is

$$-\frac{F^2}{2h}\left(\frac{Z_e^2}{K_e}-\frac{Z_g^2}{K_g}\right)=-1.7\ \mathrm{GHz}.$$

This is about half the electronic shift. The estimate is crude, since every other ion stays fixed, but it shows that a frozen-ion $\Delta\alpha$ can miss a substantial contribution.

**Q.** Suppose I do see a linear shift. Have I disproved inversion symmetry?

**A.** If the field is uniform over the defect and both levels are well separated from levels of opposite parity, yes: something breaks it at the defects you are observing. It may be the defect's own structure or its surroundings. A close pair of levels of opposite parity can also give a shift linear in $|F|$, with the symmetry intact; I come to that case below. A non-uniform field is another exception. Its gradient is even under inversion and couples in first order to the difference of the quadrupole moments of the two levels, so the shift is linear in the voltage and reverses with it. In the F$_2^+$ model, an axially symmetric gradient $\partial F_x/\partial x$ of 1 MV/cm per µm along $[100]$ moves the line by about 0.3 GHz. If the field varies on a scale of 1 µm, this term is about a tenth of the quadratic shift at 1 MV/cm and exceeds it below about 0.1 MV/cm.

A static distortion gives each level a dipole $\langle\mathbf d\rangle_a$, and the first-order energies then leave a line shift $-\mathbf F\cdot(\langle\mathbf d\rangle_e-\langle\mathbf d\rangle_g)$. In the F$_2^+$ model I moved one of the two calcium ions by 0.01 nm along $[100]$. The dipole difference became 0.23 D, or $7.5\times10^{-31}$ C m, which gives a slope of $-114$ GHz per MV/cm. At 1 MV/cm this is thirty to forty times the electronic quadratic shift of the undistorted centre.

A stray field $F_0$ along the applied one is gentler. Replacing $F$ by $F+F_0$ gives

$$-\tfrac12\Delta\alpha(F+F_0)^2=-\tfrac12\Delta\alpha F_0^2-\Delta\alpha F_0F-\tfrac12\Delta\alpha F^2 .$$

The middle term looks like a permanent dipole difference $\Delta\alpha F_0$. A charge $e$ at 10 nm, screened by a static permittivity of 6.8, produces an average field of 0.021 MV/cm. If the field at the defect were the same, the slope would be $-0.12$ GHz per MV/cm; the Lorentz estimate discussed below would make it about three times larger. The last term is untouched by $F_0$. If you measure at both polarities, then to this order the combination

$$\tfrac12[\nu(F)+\nu(-F)]-\nu(0)=-\frac{\Delta\alpha F^2}{2h}$$

removes the slope and keeps the curvature.

**Q.** You assumed nondegenerate levels. Is that a requirement?

**A.** It is a sufficient condition. What matters is parity. If all states of a degenerate level have the same parity, every matrix element of $\mathbf d$ among them vanishes, and there is still no linear shift.

Trouble comes from two states of opposite parity lying close together. Let their separation be $\delta$ and their dipole matrix element $p$. Measured from their mean energy, the Hamiltonian is

$$\begin{pmatrix}-\delta/2&-pF\\-pF&\delta/2\end{pmatrix},\qquad E_\pm=\pm\sqrt{\delta^2/4+p^2F^2}.$$

The lower level shifts by $\delta/2-\sqrt{\delta^2/4+p^2F^2}$. For $pF\ll\delta$, the root is approximately $\delta/2+p^2F^2/\delta$, and the shift is $-p^2F^2/\delta$, which is quadratic. For $pF\gg\delta$ the shift tends to $-pF+\delta/2$, with a linear slope. If $\delta=0$, the linear shift starts at zero field.

**Q.** When would a defect have such a pair?

**A.** One case is a symmetric position that is unstable, so that the ions have two mirror-image minima. Tunnelling between them leaves an even and an odd state, split by a small $\delta$.

I diagonalised a model with two electronic levels 1 eV apart, of opposite parity, coupled by $\lambda q\sigma_x$ to an odd mode with quantum $\hbar\omega=0.05$ eV. Here $q$ is the dimensionless displacement with potential energy $\tfrac12\hbar\omega q^2$, $\sigma_x$ exchanges the electronic levels, and $\lambda=0.22$ eV. With an electronic dipole of $0.1\,e\,$nm, the lowest pair has $\delta=0.0095$ meV and $p=0.084\,e\,$nm. The crossover field is

$$\frac{\delta}{p}=\frac{9.5\times10^{-6}\ \mathrm{eV}}{0.084\,e\,\mathrm{nm}}=1.1\times10^{-4}\ \mathrm{V/nm}=1.1\ \mathrm{kV/cm}.$$

Doubling the field from 0.01 to 0.02 of this value multiplies the shift by 4.0. Doubling it from 5 to 10 times this value multiplies it by 2.1. The Hamiltonian without the field has exact inversion symmetry, yet well above the crossover field each state of the pair shifts almost linearly in $|F|$, as if it had a dipole that turned round with the field. Reversing the field leaves the shifts unchanged, whereas the shift from a fixed dipole would change sign. The two states shift in opposite directions, so if both contribute to the spectrum, the line splits.

**Q.** What must I correct before comparing your F$_2^+$ numbers with a real crystal?

**A.** First, the field. My $F$ acts at the defect, whereas you know the average field in the crystal. The Lorentz estimate of their ratio is $(6.8+2)/3=2.93$. It assumes a point dipole at a cubic site, which this extended centre is not. If it held, the electronic shift at an average field of 1 MV/cm would be $2.93^2=8.6$ times larger, about $-24$ GHz. An uncertain local field therefore enters $\Delta\alpha$ squared.

Second, the line energy. My 3.27 eV has no lattice relaxation in either level. If the ideal positions were the equilibrium of the lower level, relaxation in the upper level could only lower the line. Opposite motion of the same two calcium ions along $[01\bar1]$, with the same stiffness, would then contribute about 0.03 eV, and other modes would add to it. In fact the ions around the vacancies also relax in the lower level, which can move the line either way. I would not use it to identify a measured line, and I have no measured Stark shift to set beside the model.

Third, the sample. A local field of 1 MV/cm is high for a bulk crystal. The vacancy pairs can lie along any of the three cubic axes, so a field along $[100]$ shifts the pairs along $[100]$ differently from the others, and the line can split. Real crystals also contain other defects and charged impurities. Uniform strain keeps the inversion centre. An uneven distortion keeps it only if ions on opposite sides of the centre move by opposite amounts, which random defects nearby will not generally arrange. The slopes above show that moving one neighbouring ion by 0.01 nm matters far more than the field of one charge at 10 nm.

**Q.** Could the field simply pull the electron out?

**A.** In principle, yes, so $E_a(F)$ is the energy of a long-lived state. For a barrier $W$ falling linearly with distance, the tunnelling probability is about $e^{-B}$, with

$$B=\frac2\hbar\int_0^{W/eF}\!\sqrt{2m(W-eFx)}\,dx=\frac{4\sqrt{2m}\,W^{3/2}}{3\hbar eF}.$$

With the free-electron mass and an assumed $W=1$ eV, $B=68$ at 1 MV/cm, and tunnelling is negligible.

This barrier leaves out the attraction of the charge left behind, which is $+2e$ for the F$_2^+$ centre. Including it as a Coulomb potential screened by 6.8 lowers the top of the barrier to 0.59 eV and $B$ to 53. Screening by the electrons alone, with a rough permittivity of 2.05, gives 0.25 eV and 26. Tunnelling is still slow compared with an excited-state lifetime of nanoseconds, but near room temperature thermal escape over so low a barrier may not be. A shallower excited level would need its own estimate.
